## Spectral diffusion of a defect in an AlOx junction

A qubit reads out the two-pulse echo of one tunnelling defect in a model AlOx junction. The pulses are separated by $t_{12}$, the echo forms at $2t_{12}$, and $T_2$ is the $t_{12}$ at which its amplitude has fallen to $1/e$.

**Premises.** The oxide is idealised as an unbounded three-dimensional glass. Thermal neighbours are placed at random, and the echo is averaged over flip histories and placements. A flip at distance $r$ shifts the defect's angular frequency by $\pm b/r^3$, with $b=U_0/\hbar$ and random sign; angular and asymmetry factors are set to one. With $R=(\Delta_0/E)^2$, where $\Delta_0$ is the tunnel splitting and $E$ the energy splitting, neighbours have density $P/(2R\sqrt{1-R})$ per volume, $E$ and $R$, and relaxation rate $R\,\Gamma_m$, where
$$\Gamma_m=A(E/k_B)^3\coth(E/2k_BT).$$
In equilibrium a neighbour flips at the mean rate $\tfrac12 R\,\Gamma_m\,\mathrm{sech}^2(E/2k_BT)$. Integration over $R$ and $E$ gives the flips per volume and time,
$$\kappa=\frac P2\int_0^\infty\Gamma_m\,\mathrm{sech}^2\!\frac{E}{2k_BT}\,dE=\frac{\pi^4}{8}Pk_BA\,T^4 .$$
Times are short enough that each neighbour flips at most once.

### Wrong attempt

*This argument is wrong.* Many independent shifts add up, so by the central limit theorem the kernel is Gaussian. Distances between the defect and its neighbours are cut off below at $r_0=$ 1 nm; this value is assumed, not derived or measured. The variance of the kernel after time $t$ is then
$$\sigma^2=\kappa t\int_{r_0}^\infty\frac{b^2}{r^6}4\pi r^2dr=\frac{4\pi\kappa b^2t}{3r_0^3}.$$
A flip at time $s$ leaves an echo phase $\varphi=\pm b\,g(s)/r^3$, where $g=s$ before the second pulse and $g=2t_{12}-s$ after it. Since $\int_0^{2t_{12}} g^2ds=\tfrac23t_{12}^3$, the rule $\langle e^{i\varphi}\rangle=e^{-\langle\varphi^2\rangle/2}$ for the total phase gives
$$\exp\!\left(-\frac{4\pi\kappa b^2}{9r_0^3}t_{12}^3\right),\qquad T_2^{\rm wrong}\propto r_0\,T^{-4/3}.$$

### Symptom

$T_2^{\rm wrong}$ vanishes as $r_0\to0$. Half the variance comes from the shell $r_0<r<2^{1/3}r_0$. For the parameters below, the expected number of flips there during $2T_2^{\rm wrong}$ is $N=$ 4.3 × 10⁻¹⁰. Since $|1-e^{i\varphi}|\le2$, they can lower the averaged echo by at most $2N$.

### Faulty line

The fault is "by the central limit theorem". That theorem needs a finite variance, which $1/r^3$ shifts lack as $r_0\to0$. A finite $r_0$ does not rescue the step: it replaces $1-\cos\varphi$ by $\varphi^2/2$ for each flip, although $bT_2^{\rm wrong}/r_0^3=$ 1.2 × 10⁵.

### Mended derivation

For a density $n$ of flipped neighbours, Poisson averaging with $u=b/r^3$ gives
$$\ln\langle e^{ix\Delta\omega}\rangle=-\frac{4\pi nb}{3}\int_0^\infty\frac{1-\cos ux}{u^2}du=-w|x|,\qquad w=\frac{2\pi^2}{3}nb .$$
Its Fourier transform is a Lorentzian of half width $w$ at half maximum. At short times $n=\kappa t$, so $w\propto T^4t$. At later times, a neighbour counts as flipped if its state differs from the initial one:
$$n=\frac P2\int_0^\infty dE\,\mathrm{sech}^2\!\frac{E}{2k_BT}\int_0^1\frac{1-e^{-R\Gamma_mt}}{2R\sqrt{1-R}}dR .$$
For $\Gamma_mt\gg1$ the inner integral tends to $\tfrac12[\ln(4\Gamma_mt)+\gamma]$, with $\gamma$ Euler's constant. Hence
$$w\to\frac{\pi^2}{3}\frac{PU_0k_BT}{\hbar}\ln\frac{t}{\tau_{\min}},$$
where $\ln(t/\tau_{\min})$ is the average of $\ln(4\Gamma_mt)+\gamma$ over $E$ with weight $\mathrm{sech}^2(E/2k_BT)$.

For the echo at short times, $x$ is replaced by $g(s)$ and $n$ by $\kappa\,ds$. With $\int_0^{2t_{12}} g\,ds=t_{12}^2$,
$$\text{echo}=e^{-mt_{12}^2},\qquad m=\frac{2\pi^2}{3}\kappa b\propto T^4,\qquad T_2=m^{-1/2}\propto T^{-2}.$$

### Size of the error

Take $T=$ 20 mK and the assumed parameters $P=$ 0.2 eV⁻¹ nm⁻³, $U_0=$ 5 meV nm³, $A=$ 10⁸ s⁻¹ K⁻³ and the assumed smallest distance $r_0=$ 1 nm.

| Kernel | $T_2$ | Temperature law |
|---|---|---|
| Gaussian (wrong) | 15.5 ns | $T^{-4/3}$ |
| Lorentzian | 2.44 µs | $T^{-2}$ |

The slip makes $T_2$ too short by a factor of 158. At $E=3k_BT$, $2\Gamma_mT_2=$ 0.12, consistent with the single-flip premise. A flip at the second pulse turns the phase by one radian at $r=(bT_2)^{1/3}=$ 265 nm for $t_{12}=T_2$. The glass must therefore extend well beyond this distance; a thinner barrier as the sole host of neighbours lies outside the premises.